# Shear-activated valley coupling by a long-period germanium oscillation in silicon

## Definitions and conventions

The $x,y,z$ axes are the cubic axes of silicon, $a$ is the lattice constant, and the well is grown along $z$. The two conduction valleys considered lie at $\pm k_0\hat z$, with zero in-plane wavevector. Their Bloch functions are $\psi_+$ and $\psi_-=\psi_+^*$, a time-reversed pair when spin-orbit coupling is left out.

Atomic layers are numbered by $n$ and spaced by $a/4$. Even layers belong to sublattice A, with an atom at the origin; odd layers belong to B, with an atom at $\boldsymbol\tau=(a/4)(1,1,1)$. The Ge fraction is

$$x_n=\bar x+X\cos(qna/4).$$

In the virtual-crystal approximation every atom of layer $n$ carries the same average potential, that of Si plus $x_n\,\delta v$, where $\delta v$ is the spherical Ge-minus-Si atomic potential. The uniform part $\bar x$ is included in the host crystal.

The intervalley matrix element is $M$. Two degenerate valleys coupled by $M$ have energies $\pm|M|$ about their mean, so the valley splitting is $2|M|$. The shear $\varepsilon_{xy}$ is the tensor component, half the engineering shear angle.

## What happens

An oscillation can connect the valleys if it supplies the missing crystal momentum. There are two natural choices:

$$q_{\rm short}=2k_0,\qquad q_{\rm long}=\frac{4\pi}{a}-2k_0 .$$

The second works because $k_0+q_{\rm long}=-k_0+4\pi/a$, and $(0,0,4\pi/a)$ is a reciprocal vector of the fcc lattice. For the model silicon below, $k_0=0.853\,(2\pi/a)$, and the periods $2\pi/q$ are

$$\lambda_{\rm short}=\frac{a}{2(0.853)}=0.318\ \text{nm},\qquad
\lambda_{\rm long}=\frac{a}{2(1-0.853)}=1.85\ \text{nm}.$$

The short period spans little more than two atomic layers; the long one spans nearly fourteen and is far easier to grow. Yet in the unsheared virtual crystal the long period gives no first-order coupling. Translation symmetry permits the matrix element, and a second symmetry removes it.

## Why it is forbidden

**The screw.** Diamond is unchanged by

$$S=\{C_{4z}\,|\,\boldsymbol\tau\},$$

a quarter turn about $z$ followed by a shift $\boldsymbol\tau$. It carries A sites to B sites. Applied twice, it gives a half turn and the shift

$$C_{4z}\boldsymbol\tau+\boldsymbol\tau=\frac a4(-1,1,1)+\frac a4(1,1,1)=\frac a2(0,1,1),$$

which is a lattice vector. The valley state is even under the half turn, and a shift by $\mathbf R$ multiplies a Bloch function by $e^{-i\mathbf k\cdot\mathbf R}$. Hence $S^2\psi_+=e^{-ik_0a/2}\psi_+$, and

$$S\psi_+=\sigma e^{-ik_0a/4}\psi_+,\qquad \sigma=\pm1 .$$

Since $S$ is a real operation, $S\psi_-=\sigma e^{+ik_0a/4}\psi_-$.

**One atom at a time.** Let $N$ be the number of atoms and define $w_s=N\langle\psi_-|\delta v(\mathbf r-\mathbf R_s)|\psi_+\rangle$ for one atom on sublattice $s$. Applying $S$ to both states and to the potential leaves the integral unchanged and moves the atom from A to B:

$$w_A=\left(\sigma e^{ik_0a/4}\right)^{*}\left(\sigma e^{-ik_0a/4}\right)w_B=e^{-ik_0a/2}w_B .$$

The two atoms therefore scatter with equal strength and with a phase fixed by their separation along $z$.

**Summing the layers.** Moving an atom by a lattice vector $\mathbf R$ multiplies its element by $e^{2ik_0R_z}$. Layer $n$ therefore contributes

$$w_n=\begin{cases}w_A\,e^{2ik_0na/4}, & n\ \text{even}\\ w_B\,e^{2ik_0(n-1)a/4}, & n\ \text{odd.}\end{cases}$$

Write the cosine as two exponentials, each with coefficient $X/2$. For $q=q_{\rm long}$, the term $e^{iqna/4}$ combines with $e^{2ik_0na/4}$ to give

$$e^{i(2k_0+q)na/4}=e^{i\pi n}=(-1)^n .$$

The other exponential leaves a phase that runs from layer to layer and averages to zero for the $k_0$ considered. Half of the atoms are on each sublattice, so

$$M_{\rm long}=\frac X2\cdot\frac12\left[w_A-e^{-ik_0a/2}w_B\right]\equiv\frac X2 D .$$

The screw relation makes the bracket $w_A-w_A=0$. For $q=q_{\rm short}$ the term $e^{-iqna/4}$ cancels the valley phase on every layer, the sign is positive, and

$$M_{\rm short}=\frac X4\left[w_A+e^{-ik_0a/2}w_B\right]=\frac X2w_A .$$

The long oscillation thus scatters strongly from each sublattice, but the two contributions cancel.

**Higher orders.** Let $V_q=\sum_n e^{iqna/4}\delta v_n$, where $\delta v_n$ is the potential of layer $n$. Because $S$ moves layer $n$ to $n+1$, $SV_qS^{-1}=e^{-iqa/4}V_q$. A perturbation term with net transfer $mq$ acquires $e^{-imqa/4}$, while the states supply $e^{-ik_0a/2}$. The term can survive only if the product is one:

$$2k_0+mq=\frac{8\pi}{a}\times\text{integer}.$$

The screw has replaced the reciprocal vector $4\pi/a$ by $8\pi/a$, as for a chain of identical layers spaced by $a/4$. With $q=q_{\rm long}$ and $m=1$ the left side is $4\pi/a$, so the term vanishes. If $k_0a/2\pi$ is irrational, momentum conservation leaves no other $m$, and the coupling vanishes at each finite order. A commensurate crystal can escape: for period $3a$ and $k_0=(5/6)(2\pi/a)$, one has $5q=2k_0$, and $m=-5$ is allowed. That is a fifth-order process.

## The screw is not the only guard

Diamond also has the glide $\{m_x|\boldsymbol\tau\}$, a reflection $x\to-x$ followed by the same shift. Its square is again the shift $(a/2)(0,1,1)$, so its eigenvalue also squares to $e^{-ik_0a/2}$. It exchanges A and B, and the argument above gives the same zero.

This settles which uniform in-plane strains matter:

- Biaxial strain $\varepsilon_{xx}=\varepsilon_{yy}$, with any $\varepsilon_{zz}$, keeps the screw. It may move $k_0$ and the resonant period, but the retuned coupling remains zero.
- Orthorhombic strain $\varepsilon_{xx}=-\varepsilon_{yy}$ breaks the screw but keeps the glide. The coupling remains zero.
- Shear $\varepsilon_{xy}$ changes sign under both the quarter turn and the reflection. It removes both protections.

A 1% orthorhombic strain tests the distinction. The magnitude of the screw expectation value falls below one by $1.05\times10^{-5}$, that of the glide stays at one to rounding error, and the long-period splitting is zero to rounding error. Breaking the screw is therefore necessary but not sufficient.

## How shear opens the coupling

Shear stretches the bonds in one vertical diagonal plane and compresses those in the other. Successive layer spacings are then joined by inequivalent bonds, the true period along $z$ becomes $a/2$, and $4\pi/a$ becomes an effective reciprocal vector.

The sign of the effect follows from symmetry. The screw turns a crystal with shear $\varepsilon_{xy}$ into one with $-\varepsilon_{xy}$ and exchanges the sublattices. Apart from a common phase, $w_A$ and $e^{-ik_0a/2}w_B$ change places. Their half difference $D$ changes sign relative to their half sum, so $D$ has no zeroth- or second-order term relative to that sum. At small strain it is linear.

**Band mixing.** The next conduction band at $k_0$ has the opposite screw label, $\sigma=-1$ against $+1$. At X, where $k=2\pi/a$, the screw eigenvalue of the first is $e^{-i\pi/2}=-i$. Time reversal returns a state at the same X point with eigenvalue $+i$, which belongs to the other label. The two bands must therefore meet at X.

The shear perturbation $U$ obeys $SUS^{-1}=-U$ to first order. It has no matrix element between states of equal label but can join states of opposite label. With coupling $d$ at X, the degenerate pair splits by $2|d|$. For $\varepsilon_{xy}=0.2\%$ the computed splitting is 58.7 meV, so $|d|=29.4$ meV. If $d$ is taken as constant down to the valley, where the band gap is $\Delta=0.535$ eV, the admixture amplitude is about

$$\frac{|d|}{\Delta}=\frac{0.0294}{0.535}=0.055 .$$

This small component of opposite screw label lets the long oscillation act.

**Limit of the two-valley picture.** Let $\kappa$ be the distance from X. A two-band model with constant $d$ and velocity parameter $v$ (an energy per wavevector) has the lower band

$$E(\kappa)=A\kappa^2-\sqrt{v^2\kappa^2+d^2}.$$

Setting $dE/d\kappa=0$ for $\kappa\ne0$ gives $\sqrt{v^2\kappa^2+d^2}=v^2/2A$. The right side does not depend on $d$, so it equals its unsheared value $v\kappa_0$. With $\Delta=2v\kappa_0$,

$$\kappa=\kappa_0\sqrt{1-(2d/\Delta)^2}.$$

Here $2|d|/\Delta=0.110$ and $\kappa_0=0.147\,(2\pi/a)$, so the valley moves towards X by about $0.0009\,(2\pi/a)$. The full bands give $0.0010$. In this model the valleys merge at X when $2|d|=\Delta$; linear extrapolation puts that at $0.2\%\times535/58.7\approx1.8\%$ shear, while the full model bands merge near 1.6%. Beyond that shear the model has a single minimum at X, and the two-valley description no longer applies.

## How large it is

The example is Si with $a=0.543$ nm, mean Ge fraction and oscillation amplitude both 5%, and $\varepsilon_{xy}=0.2\%$. The bands come from a local empirical pseudopotential. Its standard fitted form factors at $|\mathbf G|^2=3,8,11$ in units of $(2\pi/a)^2$ are interpolated smoothly, as strain requires. The relative displacement of the sublattices under shear is included with a rough internal-strain parameter of 0.53.

| Case | $2\lvert M\rvert$ (meV) |
|---|---:|
| Short period, no shear | 19.3 |
| Long period, no shear | 0, to rounding |
| Long period, 0.2% shear | 0.47 |

The first row is $X|w_A|=0.05\times386.6$ meV. The last is $X|D|=0.05\times9.315$ meV; its size, unlike the zero above it, depends strongly on the model potential, as discussed under the comparison with real devices. Doubling the shear from 0.1% to 0.2%, with $k_0$ and $q$ fixed, multiplies the coupling by 1.991, close to the linear value 2.

The 0.47 meV can be divided, using plane waves that deform with the crystal. Keeping the unsheared wavefunction coefficients and changing only the geometry gives $-0.39$ of the total. First-order mixing with all bands gives $+1.39$, of which the neighbouring band supplies $+1.03$. For this potential mixing dominates and the direct geometric part opposes it. With the other potentials considered below mixing still dominates. The share of the direct part can then take either sign, because the total itself changes sign among them. The division also depends on the chosen basis, while the total does not.

A direct diagonalization of a 12-layer superlattice of period $3a=1.629$ nm tests the matrix-element formula at $k=(5/6)(2\pi/a)$. At 1% amplitude, the ratio of its splitting to $2|M|$ is 1.0000 both for the short period without shear and for the long period with 0.2% shear. At 5% amplitude the unsheared long-period splitting is $8\times10^{-9}$ meV. Formally doubling the amplitude multiplies it by $32=2^5$, which identifies it as the allowed fifth-order term. With shear, the splitting at 5% amplitude is 0.396 meV.

## What survives in a well

In a well with normalized layer weights $F_n^2$, the first-order element is $M=\sum_nF_n^2x_nw_n$. The example has a 10 nm well, 30% Ge barriers of height 0.15 eV, longitudinal mass $0.92\,m_e$, and smooth interfaces with length parameter 0.25 nm. These are rough typical values. The splitting is $8\times10^{-7}$ meV without shear and 0.46 meV with it. The first number relies on smooth interfaces: a sharp step contains the wavevector $2k_0$, which the screw does not forbid.

**Random alloy.** Real layers contain individual Si and Ge atoms, which break the symmetry locally. Take an in-plane density $g=e^{-r^2/\ell^2}/(\pi\ell^2)$ and $\rho=2/a^2$ atoms per layer area. An atom at $\mathbf r$ has weight $F_n^2g(\mathbf r)/\rho$, and its random occupation has variance $x_n(1-x_n)$. Independent variances add. Replacing the in-plane sum by $\rho\int d^2r$ and using $\int g^2d^2r=1/(2\pi\ell^2)$ gives

$$\langle|\delta M|^2\rangle=|w_A|^2\sum_n\frac{F_n^4x_n(1-x_n)}{2\pi\ell^2\rho}.$$

For a rough dot level spacing $\hbar\omega=2$ meV and transverse mass $m_t=0.19\,m_e$, $\ell=\sqrt{\hbar/m_t\omega}=14.2$ nm. The root-mean-square disorder splitting is then $\Delta_r=0.25$ meV. It needs no shear, so a measured splitting in an unsheared device would not contradict the selection rule.

The deterministic splitting $\Delta_0=0.46$ meV still matters. Treat $\delta M$ as a complex Gaussian with random phase, reasonable when many atoms contribute and are spread over many layers with different valley phases. The chance that the total splitting lies below a very small $E$ is the Gaussian density at $M=0$ times the area $\pi(E/2)^2$:

$$P(E)\simeq\frac{E^2}{\Delta_r^2}\,e^{-\Delta_0^2/\Delta_r^2}.$$

With the disorder held fixed, the example's shear multiplies this chance by $e^{-(0.461/0.250)^2}\approx0.03$. Being exponential in $\Delta_0^2$, this factor is very sensitive to the model: it ranges from about 0.3 to a negligible value over the potentials considered below. The estimate holds for $E\ll\Delta_r^2/\Delta_0\approx0.14$ meV.

## Comparison with real devices

The well, barrier and dot parameters are in the usual range for Si/SiGe electron-spin devices, and the 0.0086 meV thermal energy at 0.1 K is far below the calculated splitting. A shear of 0.2% is a deliberately engineered value, not one to expect from ordinary growth on a (001) substrate, whose mismatch strain is biaxial. The least secure input is the interpolated pseudopotential. A second smooth interpolation lowers the bulk splitting from 0.47 to 0.24 meV. The long-wave limit matters even more. The Ge-minus-Si potential is set to zero at zero wavevector, a value the fitted form factors do not determine; choosing $+0.03$ or $-0.03$ Ry instead gives 2.5 or 1.6 meV. The coupling is close to linear in this value and changes sign near $-0.007$ Ry, so the 0.47 meV lies close to a cancellation. The zero choice also makes the valley energy rise by only 0.08 eV per unit Ge fraction, whereas the barrier of the well example corresponds to 0.5 eV. Reproducing that slope with this potential alone takes about $+0.031$ Ry and gives 2.6 meV. The selection rule is unaffected, but the 0.47 meV is an illustration, not a prediction for a device. The plane-wave cutoff matters less: a converged basis gives 0.52 meV, and it changes the short-period splitting, the gap at the valley and the splitting at X by less than 1%. Varying the internal-strain parameter between 0.45 and 0.60 changes the long-period coupling by about 2% either side of its value at 0.53. The model gap of 0.80 eV is also below silicon's roughly 1.1 eV. The virtual crystal is the assumption that real devices certainly break: alloy disorder gives 0.25 meV, and between about 0.2 and 0.3 meV for the other potentials just mentioned. It is comparable with the signal when the long-wave limit is zero, and about eight times smaller than the signal for $\pm0.03$ Ry.

The example also leaves out the vertical electric field of a gated device. A field of 5 mV/nm presses the electron towards one interface, raises the disorder splitting to 0.30 meV and lowers the sheared splitting to 0.45 meV. The factor 0.03 found above then becomes about 0.1. A biaxial tension of 1.1%, close to that of a well on relaxed Si$_{0.7}$Ge$_{0.3}$, lowers the bulk 0.47 meV to 0.38 meV when the period is retuned (0.52 to 0.43 meV in a converged basis). Spin-orbit coupling, nonlocal pseudopotentials and relaxation around Ge atoms were not sized.

## What to do about it

**Apply strain along the right axis.** If the normal strains along $[110]$ and $[1\bar10]$ are $e_1$ and $e_2$, projection onto the cubic axes gives $\varepsilon_{xy}=(e_1-e_2)/2$. A difference of 0.4% supplies the 0.2% used here. Unequal strains along $[100]$ and $[010]$ supply none.

**Match the period to the well.** A wavevector error $\delta q$ produces a phase slip $\delta q\,L$ across width $L$. For a uniform density, averaging this phase reduces $|M|$ by $|\sin(\delta qL/2)/(\delta qL/2)|$. Since $|\delta q|\simeq2\pi|\delta\lambda|/\lambda^2$, a 0.05 nm period error in the 10 nm well gives about 0.9 rad and a loss of only a few per cent. The valley movement caused by the example's shear gives 0.24 rad and is less important still.

**Compare shear with disorder.** In the linear regime the deterministic splitting scales as $X|\varepsilon_{xy}|$. With the model potential used here, 0.02% shear and all else fixed would give about 0.05 meV, well below the disorder value; the shear at which the two become equal shifts with the uncertain size of the coupling. Shear becomes useful for controlling the splitting when $\Delta_0$ exceeds $\Delta_r$; raising the Ge amplitude helps the first but, if the mean Ge content rises too, also increases the second.

The main computed values are collected in the numerical output that follows.

## Computed values

```
lattice constant: 0.543 nm
mean Ge fraction: 5.0 %
Ge oscillation amplitude: 5.0 %
shear e_xy: 0.20 %
internal-strain parameter: 0.53
plane waves, bulk: 100
plane waves, superlattice: 620
model indirect gap: 0.798 eV
valley k0: 0.8531 x 2pi/a
long period: 1.848 nm
short period: 0.318 nm
gap to next band at k0: 0.535 eV
screw label, valley band: 1.000
screw label, next band: -1.000
one-atom element |w_A|: 0.3866 eV
one-atom element |w_B|: 0.3866 eV
short-period 2|M|, no strain: 19.329 meV
long-period 2|M|, no strain: 2.9e-13 meV
orthorhombic test strain: 1.0 %
1-|<screw>|, orthorhombic: 1.05e-05
1-|<glide>|, orthorhombic: 2.2e-16
long 2|M|, orthorhombic: 3.2e-13 meV
X splitting, no strain: 7.5e-11 meV
X splitting, shear: 58.72 meV
half difference of w, shear: 9.315 meV
long-period 2|M|, shear: 0.4657 meV
coupling ratio, full/half shear: 1.9911
direct share of coupling: -0.386
next-band share of coupling: 1.030
all-band mixing share: 1.391
superlattice period: 1.629 nm
superlattice, no strain: 8.0e-09 meV
superlattice, orthorhombic: 7.9e-09 meV
test amplitude: 1.0 %
short superlattice / 2|M|: 1.0000
sheared superlattice / 2|M|: 1.0000
same ratio, 5% amplitude: 0.9999
sheared superlattice, 5%: 0.3958 meV
well width: 10.0 nm
barrier Ge fraction: 30 %
interface length parameter: 0.25 nm
barrier height: 0.150 eV
longitudinal mass: 0.92 m_e
well splitting, no shear: 7.90e-07 meV
well splitting, shear: 0.4614 meV
dot level spacing: 2.0 meV
transverse mass: 0.19 m_e
dot radius: 14.16 nm
alloy-disorder rms splitting: 0.2500 meV
random-atom variance / formula: 0.913
2|M|, other interpolation: 0.2359 meV
valley k0 under shear: 0.85408 x 2pi/a
phase slip across well: 0.2366 rad
thermal energy at 0.1 K: 0.0086 meV
```
